Thermal Filling of an Exponential Interface-Trap Tail, Derived Two Ways

**Definitions and conventions**

Electron traps at a semiconductor–insulator interface have a density per area and per energy that falls exponentially below the conduction-band edge E_c:

D(E) = D_c exp[(E − E_c)/E_t].

Here D_c is the density at the edge and E_t > 0 is the tail energy. The Fermi level E_F lies below the edge by Δ = E_c − E_F > 0. N is the number of trapped electrons per area, k is Boltzmann's constant and T is the temperature. Three dimensionless quantities are used:

t = kT/E_t, x = πt, w = Δ/kT.

A tail wider than the thermal energy means 0 < t < 1. Each trap holds zero or one electron, independently of the others, and is in equilibrium with the band. Its occupation is

f(u) = 1/(1 + e^u), u = (E − E_F)/kT.

This form gives the empty and the filled trap equal statistical weight. The tail is first continued to infinite energy in both directions, although a real tail ends near E_c. Comparisons between temperatures hold Δ, D_c and E_t fixed unless another condition is named.

At zero temperature every trap below E_F is full and every trap above it is empty, so

N_0 = ∫_{−∞}^{E_F} D(E) dE = D_c E_t exp(−Δ/E_t).

At finite temperature, put E = E_F + kT u. Then dE = kT du, and the exponent of D becomes (E_F − E_c + kT u)/E_t = −Δ/E_t + tu. Hence

N = D_c kT exp(−Δ/E_t) I(t), I(t) = ∫_{−∞}^{∞} e^{tu}/(1 + e^u) du.

Dividing by N_0 leaves the factor kT/E_t = t:

N/N_0 = t I(t).

For u → −∞ the integrand behaves as e^{tu}, which is integrable if t > 0. For u → +∞ it behaves as e^{−(1−t)u}, which is integrable if t < 1. The claim to be derived is I(t) = π/sin(πt), which gives

N = N_0 x/sin x.

**First derivation: a contour in the complex plane**

Let h(z) = e^{tz}/(1 + e^z). Integrate h counterclockwise around the rectangle with corners −R, R, R + 2πi and −R + 2πi, and let R grow.

The lower edge tends to I. On the upper edge z = u + 2πi, and since e^{2πi} = 1,

h(u + 2πi) = e^{2πit} h(u).

This edge is traversed from right to left, so it contributes −e^{2πit} I.

The vertical edges have length 2π. On the right one, |1 + e^z| ≥ e^R − 1, so |h| ≤ e^{tR}/(e^R − 1), which vanishes because t < 1. On the left one, |h| ≤ e^{−tR}/(1 − e^{−R}), which vanishes because t > 0.

Inside the rectangle the denominator is zero only where e^z = −1, at z = iπ. Its derivative there is e^{iπ} = −1, so the zero is simple and the residue is

e^{iπt}/(−1) = −e^{iπt}.

The residue theorem then gives

(1 − e^{2πit}) I = −2πi e^{iπt}.

Taking out half the phase on the left,

1 − e^{2πit} = e^{iπt}(e^{−iπt} − e^{iπt}) = −2i e^{iπt} sin(πt).

The factors −2i e^{iπt} cancel, leaving I = π/sin(πt). Multiplication by t gives N/N_0 = πt/sin(πt) = x/sin x.

**Second derivation: sums of exponentials**

Split the integral at the Fermi level, u = 0. On each side the Fermi function can be expanded in decaying exponentials.

For u < 0, a finite geometric sum gives

1/(1 + e^u) = Σ_{n=0}^{M−1} (−1)^n e^{nu} + (−1)^M e^{Mu}/(1 + e^u).

After multiplication by e^{tu} and integration from −∞ to 0, the remainder is at most 1/(M + t) in size, and it vanishes as M → ∞. Therefore

∫_{−∞}^{0} e^{tu}/(1 + e^u) du = Σ_{n=0}^{∞} (−1)^n/(n + t).

For u > 0, write 1/(1 + e^u) = e^{−u}/(1 + e^{−u}) and expand in the same way:

1/(1 + e^u) = Σ_{n=1}^{M} (−1)^{n−1} e^{−nu} + (−1)^M e^{−(M+1)u}/(1 + e^{−u}).

The integrated remainder is at most 1/(M + 1 − t), which also vanishes. Therefore

∫_0^{∞} e^{tu}/(1 + e^u) du = Σ_{n=1}^{∞} (−1)^{n−1}/(n − t).

The two series must now be summed. Expand cos(tθ) on −π ≤ θ ≤ π in a Fourier series. The function is even, and its periodic continuation is continuous and piecewise smooth, so the series converges to it at every point. Its constant term is

(1/π) ∫_0^π cos(tθ) dθ = sin(πt)/(πt).

For n ≥ 1 the coefficient of cos(nθ) is

(2/π) ∫_0^π cos(tθ) cos(nθ) dθ = (1/π)[sin((t+n)π)/(t+n) + sin((t−n)π)/(t−n)].

Both sines equal (−1)^n sin(πt). Setting θ = 0, where cos(tθ) = 1, gives

1 = [sin(πt)/π] {1/t + Σ_{n=1}^{∞} (−1)^n [1/(t+n) + 1/(t−n)]}.

Since (−1)^n/(t−n) = (−1)^{n−1}/(n−t), the braces contain the sum of the two series found above. Hence I = π/sin(πt), as before. The Fourier identity itself holds for every non-integer t.

**What each derivation assumes**

Both rest on the same physics: an exponential density, independent traps and equilibrium occupation. They differ in what they need from the limits of integration.

The contour argument uses the whole infinite tail. It compares two complete horizontal lines, and both vertical edges must vanish, which confines it to 0 < t < 1. It is short because the Fermi function repeats itself after a step of 2πi.

The series argument needs no complex integration, and it can stop at a finite upper limit. If the tail ends at E_c, then u ends at w. The part below E_F is unchanged, while each term above it becomes

∫_0^w e^{−(n−t)u} du = [1 − e^{−(n−t)w}]/(n − t).

The constant parts again sum to π/sin(πt). Because tw = Δ/E_t, the factor e^{tw} cancels exp(−Δ/E_t) in the remaining terms, and

N_cut = N_0 x/sin x − D_c kT Σ_{n=1}^{∞} (−1)^{n−1} e^{−nw}/(n − t).

For t < 1 the terms of the sum alternate in sign and decrease in size. The charge removed by the cut is therefore positive and smaller than the first term, D_c kT e^{−w}/(1 − t). Relative to N it is below

[sin(πt)/(π(1 − t))] exp[−(1 − t)w].

The infinite-tail result is thus accurate when (1 − t)w is large. The condition kT < E_t alone does not ensure this.

**Meaning and limiting cases**

An integration by parts shows why the factor exceeds one. Since t e^{tu} is the derivative of e^{tu}, and e^{tu} f vanishes at both ends,

N/N_0 = ∫_{−∞}^{∞} e^{tu} (−df/du) du.

The window −df/du = e^u/(1 + e^u)² is positive, even in u and of unit area. The odd part of e^{tu} drops out, leaving the average of cosh(tu), which exceeds one. Physically, warming empties some traps below E_F and fills some above it. The density is higher above, so the gain outweighs the loss.

At low temperature, sin x = x(1 − x²/6 + x⁴/120 − …). Inverting the bracket gives a fourth-order coefficient 1/36 − 1/120 = 7/360, so

x/sin x = 1 + x²/6 + 7x⁴/360 + …

As t → 1 from below, sin(πt) = sin[π(1 − t)] ≈ π(1 − t), and the factor grows as 1/(1 − t). The thermal decay of f then barely overcomes the rise of D, and the charge spreads far above E_F. This divergence belongs to the infinite tail. With the end at E_c and t = 1,

∫_{−∞}^{w} e^u/(1 + e^u) du = ln(1 + e^w),

so N_cut = D_c kT e^{−w} ln(1 + e^w). For w ≫ 1 this is close to D_c Δ e^{−Δ/kT}, which is finite.

For a tail narrower than kT, t > 1, the cut formula still holds at non-integer t, because the upper limit is finite and the Fourier identity remains valid. For 1 < t < 2, away from the integers and with (t − 1)w ≫ 1, the n = 1 term dominates:

N_cut ≈ D_c kT e^{−Δ/kT}/(t − 1).

Most of the charge then sits near E_c, and the exponential factor contains the full depth Δ. The prefactor also varies with temperature, so the local slope of ln N_cut against −1/kT is Δ − kT/(t − 1), somewhat below Δ. The factor x/sin x no longer describes a trapped density by itself.

**A worked case: an In2O3 transistor below threshold**

Take D_c = 2×10¹³ cm⁻² eV⁻¹, E_t = 80 meV, Δ = 0.20 eV and T = 300 K. Then kT = 25.85 meV, and

t = 25.85/80 = 0.323, x = 1.015, sin x = 0.850,

x/sin x = 1.195.

The zero-temperature density is

N_0 = (2×10¹³)(0.080) e^{−2.5} = 1.31×10¹¹ cm⁻²,

and the thermal density is

N = 1.195 N_0 = 1.57×10¹¹ cm⁻² = 1.57×10¹⁵ m⁻².

The series gives 1.172 through x² and 1.192 through x⁴, so the quadratic term supplies most of the increase.

The occupied density D f is largest where the derivative of tu − ln(1 + e^u) vanishes. This requires t = e^u/(1 + e^u), or

E_peak = E_F + kT ln[t/(1 − t)].

Here the peak lies 19 meV below E_F. It would lie above E_F only for t > 1/2.

The following values hold Δ at 0.20 eV. The cut density was obtained by numerical integration up to E_c, and the loss is relative to the infinite-tail density.

- 200 K: factor 1.081, cut density 1.42×10¹¹ cm⁻², loss 0.003 %.
- 300 K: factor 1.195, cut density 1.57×10¹¹ cm⁻², loss 0.2 %.
- 400 K: factor 1.386, cut density 1.78×10¹¹ cm⁻², loss 2.0 %.
- 450 K: factor 1.525, cut density 1.92×10¹¹ cm⁻², loss 4.3 %.

The loss rises mainly because (1 − t)w falls on heating. The lower end matters far less: at 300 K, with a rough gap of 2.8 eV, about 3×10⁻⁵ % of the charge lies below midgap.

**Capacitance and gate feedback**

At fixed T, N is proportional to exp(E_F/E_t), so dN/dE_F = N/E_t. The equilibrium trap capacitance per area, with energy in joules, is

C_it = q² dN/dE_F = q² N/E_t = q² D(E_F) x/sin x,

where q is the elementary charge. The last step uses N_0/E_t = D(E_F). Reading C_it/q² as the trap density at E_F would therefore overstate it by the factor 1.195 for the infinite tail. The example gives C_it = 0.31 µF/cm².

If the trapped charge is held fixed instead of Δ, the Fermi level must fall by E_t ln(x/sin x) = 14 meV relative to the zero-temperature case.

A gate holds neither quantity fixed. Let the gate oxide be 10 nm thick with relative permittivity 9, so that C_ox = 0.80 µF/cm². Neglect free and depletion charge, and keep the flat-band voltage fixed. Extra trapped charge then lowers the surface potential by s = q(N − N_0)/C_ox, which increases Δ by qs. With F = x/sin x, r = N/N_0 and a = q²N_0/(C_ox E_t),

r = F exp[−a(r − 1)].

Multiplying by a e^{ar} gives ar e^{ar} = aF e^a, hence r = W(aF e^a)/a, where W is the Lambert function, the inverse of y e^y. For a = 0.330 this gives r = 1.14 and s = 3.7 mV. At fixed gate voltage the thermal increase is thus about 14 %, compared with 19 % at fixed Δ.

**Comparison with real In2O3 devices**

The parameters are rough choices for a thin-film In2O3 transistor. The tail energy of 80 meV is an assumed value, and a real film may have a narrower tail; with a tail narrower than kT, the cut formula must replace x/sin x. Free electrons can then no longer be neglected: with E_t = 20 meV and the other values unchanged, the trapped density falls to 7×10⁸ cm⁻², below the bulk estimate of the free density given further on. In that case (t − 1)w is only 2.3, so the one-term approximation is 14 % too high and the full series is needed. The film must also be depleted enough to keep E_F below the band, which unintentional donors can prevent. Several assumptions matter as much as the thermal factor. If the filled and empty trap states have a weight ratio g, then f = 1/(1 + e^u/g); shifting u by ln g multiplies N by g^t. This is 1.25 for g = 2 and 0.80 for g = 1/2. In a hard-wall channel of thickness L = 10 nm with effective mass m = 0.2 electron masses, the lowest level is raised by π²ħ²/(2mL²) = 19 meV. If the tail follows that raised edge while E_F stays fixed, N is multiplied by 0.79. An absolute density is therefore uncertain by some 20 to 25 % from either cause.

Other neglected effects are smaller here. The trapped electrons are about N^{−1/2} = 25 nm apart, and with relative permittivity 9 their Coulomb energy at that distance is 6 meV. An energy shift of that size would change N by about 6/80, or 8 %. This gives only the order of magnitude: the gate, 10 nm away, screens a pair at that distance to about 1.4 meV, while closer pairs interact more strongly. A bulk estimate of the free electrons in the channel gives 1×10⁹ cm⁻², or 0.6 % of N; summing the hard-wall subbands instead gives about half of that. The trapped charge alone produces an oxide field of 0.03 MV/cm, far below the several MV/cm at which good gate oxides roughly break down.

**When equilibrium filling fails**

Let an empty trap capture electrons at the rate c = σvn, with cross-section σ, thermal speed v and free density n = N_c e^{−Δ/kT}, where N_c is the effective density of band states. In equilibrium, capture balances emission at rate e_n: c(1 − f) = e_n f. Since (1 − f)/f = e^u,

e_n = σvN_c exp[−(E_c − E)/kT].

With a rough σ = 10⁻¹⁶ cm², v = √(3kT/m) and the bulk N_c for this mass, the prefactor is 5.9×10⁹ s⁻¹. A trap at E_F emits in 0.39 µs on average. At fixed n the occupation relaxes at the rate c + e_n. This is at least c, which equals the emission rate at E_F, so every trap in the model relaxes with a time constant of at most about 0.4 µs. This figure uses the bulk n; the lower mean density of the quantised channel would roughly double it.

If the gate empties the channel, capture stops and emission alone sets the pace. Traps deeper than 0.58 eV then need more than 1 s, but they hold only 0.7 % of the charge. For a 1 ns signal, only traps within about 46 meV of the band edge emit fast enough, and 99.5 % of the charge lies deeper. These emission times do not depend on n, whereas the relaxation time of 0.4 µs assumes that n is held at its equilibrium value. In a transistor the charge must come from the contacts through the depleted channel, which takes about ℓ²C/(π²qμn_s) for channel length ℓ, mobility μ, free sheet density n_s and C the series combination of C_ox with the trap and channel capacitance. For ℓ = 10 µm and an assumed μ of 50 to 10 cm²/(V s) this is 3 to 15 µs. The factor x/sin x therefore applies to this model device in a small sweep about this bias that is much slower than both 0.4 µs and this supply time; a sweep to larger Δ must be slower still, because capture slows as e^{−Δ/kT}. The response to a small signal is weighted by D f(1 − f) rather than by D f, so the share of charge is not the share of capacitance: 1 ns after a small step about this bias, with n following at once, about 5 % of C_it has responded. The trapped charge thus stays largely frozen.

Numbers in the example were calculated in double precision.
